# Why saturated As-As bonds can still leave interface traps: a program that tests the result

```python
"""Result under test: an As-As bond saturates two dangling orbitals but can leave
its empty antibonding level in the semiconductor gap.
Model: chains of As (-D) and Ga (+D) orbitals, bond coupling s, coupling w between
successive bonds; two chains end on As and are joined by the matrix element -V.
With V > 0 the odd (antibonding) states see an end-orbital shift u = +V on each
chain, and the even (bonding) states see u = -V.
Gap edges: +-Ec, Ec = sqrt(D^2+(s-w)^2). The antibonding state is in the gap if
V < s(Ec+D)/(s-w); the bonding state is in the gap if V < s(Ec-D)/(s-w).
For V = s the trap energy is s-sqrt(w^2+D^2). Energies in eV, zero at midgap.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigh


def gap_edge(D, s, w):
    return np.hypot(D, s - w)


def end_level(u, D, s, w):
    """Bound level of one chain with end shift u, and its ratio per cell."""
    b = u*u + s*s
    c = -(D - u)*(u*D + s*s) - u*w*w
    energy = (b - np.sqrt(b*b - 4*u*c))/(2*u)
    return energy, w*s/(u*(energy - D) - s*s)


def half_chain(D, s, w, cells):
    """Site energies and couplings, listed from the interface As inward."""
    site = [-D if i % 2 == 0 else D for i in range(2*cells + 1)]
    hop = [w if i % 2 == 0 else s for i in range(2*cells)]
    return site, hop


def dimer_states(V, D, s, w, cells=150, asym=0.0):
    site, hop = half_chain(D, s, w, cells)
    left, right = site[::-1], site[:]
    left[-1] += asym
    right[0] -= asym
    return eigh_tridiagonal(np.array(left + right),
                            np.array(hop[::-1] + [-V] + hop))


def in_gap(levels, edge):
    return levels[np.abs(levels) < edge - 1e-9]


D, s, w, V = 0.42, 2.00, 1.44, 2.00
cells = 150
Ec = gap_edge(D, s, w)
V_plus = s*(Ec + D)/(s - w)
V_minus = s*(Ec - D)/(s - w)
E_trap, ratio = end_level(V, D, s, w)
depth = Ec - E_trap

# Bulk edge from explicit Bloch matrices.
def upper_band(k):
    f = w + s*np.exp(1j*k)
    return np.linalg.eigvalsh(np.array([[-D, f], [np.conj(f), D]]))[1]


assert abs(min(upper_band(k) for k in np.linspace(0, 2*np.pi, 401)) - Ec) < 1e-10

# Dangling end, Ga-like cap, and As-As dimer, all by diagonalization.
site, hop = half_chain(D, s, w, cells)
bare_levels, bare_vecs = eigh_tridiagonal(np.array(site), np.array(hop))
bare_gap = in_gap(bare_levels, Ec)
assert len(bare_gap) == 1 and abs(bare_gap[0] + D) < 1e-9
bare_state = bare_vecs[:, np.argmin(abs(bare_levels + D))]
assert abs(bare_state[2]/bare_state[0] + w/s) < 1e-8
cap_levels = eigh_tridiagonal(np.array([D] + site), np.array([s] + hop),
                              eigvals_only=True)
cap_count = len(in_gap(cap_levels, Ec))
assert cap_count == 0
levels, vectors = dimer_states(V, D, s, w)
trap_levels = in_gap(levels, Ec)
assert len(trap_levels) == 1 and abs(trap_levels[0] - E_trap) < 1e-9
assert abs(E_trap - (s - np.hypot(w, D))) < 1e-12
valence_count = int(np.sum(levels <= -Ec + 1e-9))
bond_count = 2*cells + 1
assert valence_count == bond_count

# Shape, parity and end weight of the trap state.
state = vectors[:, np.argmin(abs(levels - E_trap))]
a0 = 2*cells + 1
assert abs(state[a0 + 2]/state[a0] - ratio) < 1e-8
assert abs(state[a0] + state[a0 - 1]) < 1e-8
dimer_weight = (1 - ratio**2)/(1 + (V*ratio/s)**2)
assert abs(state[a0]**2 + state[a0 - 1]**2 - dimer_weight) < 1e-8
step = 1e-4
plus = in_gap(dimer_states(V + step, D, s, w)[0], Ec)[0]
minus = in_gap(dimer_states(V - step, D, s, w)[0], Ec)[0]
assert abs((plus - minus)/(2*step) - dimer_weight) < 1e-6

# Both sides of each threshold, then a nonpolar control.
for coupling, expected in [(0.8*V_minus, 2), (1.2*V_minus, 1),
                           (0.9*V_plus, 1), (1.1*V_plus, 0)]:
    found = in_gap(dimer_states(coupling, D, s, w)[0], Ec)
    assert len(found) == expected
    if expected:
        assert abs(found[-1] - end_level(coupling, D, s, w)[0]) < 1e-5
    if expected == 2:
        assert abs(found[0] - end_level(-coupling, D, s, w)[0]) < 1e-5
nonpolar_count = len(in_gap(dimer_states(s, 0.0, s, w)[0], gap_edge(0.0, s, w)))
assert nonpolar_count == 0

# Equal-strength wrong bond for random polar chains.
rng = np.random.default_rng(4)
for _ in range(20):
    rs = rng.uniform(1, 4)
    rw, rD = rs*rng.uniform(0.3, 0.85), rs*rng.uniform(0.1, 0.8)
    found = in_gap(dimer_states(rs, rD, rs, rw)[0], gap_edge(rD, rs, rw))
    assert len(found) == 1
    assert abs(found[0] - (rs - np.hypot(rw, rD))) < 1e-7

# Rough lengths and masses in the GaAs regime.
lattice_nm, cell_nm, real_mass = 0.565, 0.2825, 0.067
hbar2_m = const.hbar**2/(const.m_e*const.e)*1e18
model_mass = hbar2_m*Ec/(w*s*cell_nm**2)
dk = 1e-3
curvature = (upper_band(np.pi + dk) + upper_band(np.pi - dk)
             - 2*upper_band(np.pi))/dk**2
assert abs(hbar2_m/(curvature*cell_nm**2)/model_mass - 1) < 1e-4
decay_nm = -cell_nm/np.log(abs(ratio))
product = hbar2_m*Ec/(real_mass*cell_nm**2)
g = s - w
w_light = -g/2 + np.sqrt(g*g/4 + product)
s_light = w_light + g
E_light = in_gap(dimer_states(s_light, D, s_light, w_light)[0], Ec)[0]

# Changes to the dimer itself.
E_stretch = end_level(V/1.05**2, D, s, w)[0]
E_up, E_down = [end_level(V + x, D, s, w)[0] for x in (0.5, -0.5)]
asym_levels = in_gap(dimer_states(V, D, s, w, asym=0.5)[0], Ec)
E_asym = asym_levels[asym_levels > 0][0]
bond_nm, spring = 0.25, 1000.0
relax = (dimer_weight*2*V/bond_nm)**2/(2*spring)


def isolated_dimer(lateral, columns=21, depth_cells=15):
    """One dimer among capped chains; like sites in neighbours couple by -lateral."""
    sites, hops = half_chain(D, s, w, depth_cells)
    onsite = sites[::-1] + [D, D] + sites
    bonds = hops[::-1] + [s, 0.0, s] + hops
    column = np.diag(onsite) + np.diag(bonds, 1) + np.diag(bonds, -1)
    ring = np.roll(np.eye(columns), 1, axis=0)
    ring = ring + ring.T
    H = np.kron(np.eye(columns), column) - lateral*np.kron(ring, np.eye(len(onsite)))
    first = 2*depth_cells
    H[first, first + 3] = H[first + 3, first] = -V
    caps = [first + 1, first + 2]
    H = np.delete(np.delete(H, caps, axis=0), caps, axis=1)
    energy, vec = eigh(H)
    i = np.where(energy > 0)[0][0]
    return energy[i], vec[first, i]**2 + vec[first + 1, i]**2


lateral_results = []
for lateral in (0.05, 0.15):
    energy, weight = isolated_dimer(lateral)
    lateral_results.append((lateral, Ec - 2*lateral, energy, weight))
assert lateral_results[0][1] - lateral_results[0][2] > 0.05
assert lateral_results[0][3] > 0.1

# Occupation, including a second electron with repulsion U.
T = 300.0
kT = const.k*T/const.e
eps_ox, eps_sc, radius_nm = 9.0, 13.0, 0.5
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e9
eps_mean = (eps_ox + eps_sc)/2
U = coulomb/(eps_mean*radius_nm)


def filling(mu):
    return 1/(1 + 0.5*np.exp((E_trap - mu)/kT))


def filling_sum(mu):
    total = electrons = 0.0
    for up in (0, 1):
        for down in (0, 1):
            n = up + down
            weight = np.exp(-(n*(E_trap - mu) + up*down*U)/kT)
            total += weight
            electrons += n*weight
    return electrons/total


mu_off, mu_on = 0.0, 0.60
f_off, f_on, n_on = filling(mu_off), filling(mu_on), filling_sum(mu_on)
assert abs(n_on - f_on) < 0.01
assert abs(filling_sum(mu_off) - f_off) < 1e-10

# Gate shift and neglected electrostatic effects.
Nt, oxide_nm = 3e12, 5.0
Cox = eps_ox*const.epsilon_0/(oxide_nm*1e-9)*1e-4
gate_shift = const.e*Nt*(f_on - f_off)/Cox
oxide_field = gate_shift/(oxide_nm*1e-7)/1e6
full_dimers = 1/(lattice_nm*1e-7)**2
spacing_nm = 1e7/np.sqrt(Nt)
neighbour = coulomb/(eps_mean*spacing_nm)
barrier, oxide_mass = 2.0, 0.3
tunnel_log10 = -2*oxide_nm*np.sqrt(2*oxide_mass*barrier/hbar2_m)/np.log(10)

# Thermal emission by detailed balance.
sigma = 1e-15


def thermal(temp):
    m = real_mass*const.m_e
    thermal_energy = const.k*temp
    Nc = 2*(m*thermal_energy/(2*np.pi*const.hbar**2))**1.5*1e-6
    speed = np.sqrt(8*thermal_energy/(np.pi*m))*100
    rate = sigma*speed*Nc*np.exp(-depth*const.e/thermal_energy)/2
    return Nc, speed, 1/rate


Nc, speed, time300 = thermal(T)
time400 = thermal(400.0)[2]
m, energy_unit = real_mass*const.m_e, const.k*T
prefactor = (2*m)**1.5/(2*np.pi**2*const.hbar**3)
flux = quad(lambda x: prefactor*np.sqrt(x*energy_unit)
            * np.sqrt(2*x*energy_unit/m)*np.exp(-x)*energy_unit, 0, 60)[0]
assert abs(flux*1e-4/(Nc*speed) - 1) < 1e-7

print(f"Inputs D, s, w, V: {D:.2f}, {s:.2f}, {w:.2f}, {V:.2f} eV")
print(f"Gap edges: -{Ec:.3f}, +{Ec:.3f} eV; gap {2*Ec:.3f} eV")
print(f"Dangling As level: {bare_gap[0]:.3f} eV")
print(f"Gap states: capped As {cap_count}, As-As dimer {len(trap_levels)}")
print(f"Gap states for D = 0 and V = s: {nonpolar_count}")
print(f"Thresholds V-, V+: {V_minus:.3f}, {V_plus:.3f} eV")
print(f"Trap energy: {E_trap:.4f} eV = {E_trap*const.e/const.value('Hartree energy'):.5f} hartree")
print(f"Trap depth below conduction edge: {depth:.4f} eV")
print(f"Amplitude ratio per cell: {ratio:.4f}")
print(f"Weight on the two dimer orbitals: {dimer_weight:.4f}")
print(f"Finite model: bonds {bond_count}, valence levels {valence_count}")
print(f"Rough lattice constant, cell length: {lattice_nm:.3f}, {cell_nm:.4f} nm")
print(f"Amplitude decay length: {decay_nm:.3f} nm")
print(f"Mass, model and rough GaAs: {model_mass:.3f}, {real_mass:.3f} m_e")
print(f"Light-mass s, w: {s_light:.3f}, {w_light:.3f} eV")
print(f"Light-mass trap energy: {E_light:.4f} eV")
print(f"Trap energy, dimer stretched 5% (V as 1/d^2): {E_stretch:.4f} eV")
print(f"Trap energy, As shifted +0.5, -0.5 eV: {E_up:.4f}, {E_down:.4f} eV")
print(f"Trap energy, opposite As shifts of 0.5 eV: {E_asym:.4f} eV")
for lateral, edge, energy, weight in lateral_results:
    print(f"Lateral coupling {lateral:.2f} eV: conduction edge {edge:.3f} eV")
    print(f"  lowest level above midgap {energy:.4f} eV, dimer weight {weight:.4f}")
print(f"Rough bond length, spring: {bond_nm:.2f} nm, {spring:.0f} eV/nm2")
print(f"Lattice relaxation on filling: {relax:.4f} eV")
print(f"Rough permittivities, oxide and semiconductor: {eps_ox:.0f}, {eps_sc:.0f}")
print(f"Charging energy for radius {radius_nm:.1f} nm: {U:.3f} eV")
print(f"Second-electron level: {E_trap + U:.3f} eV")
print(f"Temperature, kT: {T:.0f} K, {kT:.5f} eV")
print(f"Fermi levels, off and on: {mu_off:.2f}, {mu_on:.2f} eV")
print(f"Trap filling, off and on: {f_off:.2e}, {f_on:.4f}")
print(f"Electrons per trap, on, with second electron: {n_on:.4f}")
print(f"Trap density: {Nt:.2e} cm^-2")
print(f"Fraction of a full dimer layer: {100*Nt/full_dimers:.2f} %")
print(f"Oxide thickness, capacitance: {oxide_nm:.1f} nm, {Cox*1e6:.3f} uF/cm2")
print(f"Gate-voltage shift: {gate_shift:.3f} V")
print(f"Oxide-field change: {oxide_field:.3f} MV/cm")
print(f"Trap spacing, neighbour energy: {spacing_nm:.2f} nm, {neighbour:.4f} eV")
print(f"Rough oxide barrier, mass: {barrier:.1f} eV, {oxide_mass:.1f} m_e")
print(f"log10 of oxide tunnelling factor: {tunnel_log10:.1f}")
print(f"Rough capture cross-section: {sigma:.1e} cm2")
print(f"Nc, thermal speed: {Nc:.3e} cm^-3, {speed:.3e} cm/s")
print(f"Emission time, 300 K and 400 K: {time300*1e6:.3f}, {time400*1e6:.4f} us")
print("OK")
```

Running it gives:

```
Inputs D, s, w, V: 0.42, 2.00, 1.44, 2.00 eV
Gap edges: -0.700, +0.700 eV; gap 1.400 eV
Dangling As level: -0.420 eV
Gap states: capped As 0, As-As dimer 1
Gap states for D = 0 and V = s: 0
Thresholds V-, V+: 1.000, 4.000 eV
Trap energy: 0.5000 eV = 0.01837 hartree
Trap depth below conduction edge: 0.2000 eV
Amplitude ratio per cell: -0.7500
Weight on the two dimer orbitals: 0.2800
Finite model: bonds 301, valence levels 301
Rough lattice constant, cell length: 0.565, 0.2825 nm
Amplitude decay length: 0.982 nm
Mass, model and rough GaAs: 0.232, 0.067 m_e
Light-mass s, w: 3.451, 2.891 eV
Light-mass trap energy: 0.5296 eV
Trap energy, dimer stretched 5% (V as 1/d^2): 0.4435 eV
Trap energy, As shifted +0.5, -0.5 eV: 0.6097, 0.3283 eV
Trap energy, opposite As shifts of 0.5 eV: 0.5168 eV
Lateral coupling 0.05 eV: conduction edge 0.600 eV
  lowest level above midgap 0.4915 eV, dimer weight 0.2650
Lateral coupling 0.15 eV: conduction edge 0.400 eV
  lowest level above midgap 0.4138 eV, dimer weight 0.1307
Rough bond length, spring: 0.25 nm, 1000 eV/nm2
Lattice relaxation on filling: 0.0100 eV
Rough permittivities, oxide and semiconductor: 9, 13
Charging energy for radius 0.5 nm: 0.262 eV
Second-electron level: 0.762 eV
Temperature, kT: 300 K, 0.02585 eV
Fermi levels, off and on: 0.00, 0.60 eV
Trap filling, off and on: 7.97e-09, 0.9897
Electrons per trap, on, with second electron: 0.9906
Trap density: 3.00e+12 cm^-2
Fraction of a full dimer layer: 0.96 %
Oxide thickness, capacitance: 5.0 nm, 1.594 uF/cm2
Gate-voltage shift: 0.298 V
Oxide-field change: 0.597 MV/cm
Trap spacing, neighbour energy: 5.77 nm, 0.0227 eV
Rough oxide barrier, mass: 2.0 eV, 0.3 m_e
log10 of oxide tunnelling factor: -17.2
Rough capture cross-section: 1.0e-15 cm2
Nc, thermal speed: 4.352e+17 cm^-3, 4.157e+07 cm/s
Emission time, 300 K and 400 K: 0.253, 0.0206 us
OK
```
